# How the Intersite V in DFT+U+V Changes Hopping

## The intersite interaction and the hopping amplitude

When two atoms share an electron, each of them carries a fractional orbital occupation. The Hubbard correction of DFT+U penalizes fractional occupation of localized orbitals, and so it works against the sharing. The electrons on neighbouring atoms also repel each other, with a strength $V$ that a purely on-site correction leaves out. One might expect this repulsion to keep electrons apart and weaken the bond further. In mean field its exchange part does the opposite under conditions that can be stated precisely: it adds to the hopping amplitude a term proportional to the bond order already present. The Hartree part of the same repulsion can act the other way. The correction derived below leaves it out, on the assumption that the density functional already contains it.

### Occupations and interaction

Let $\phi_{Im}$ be localized orbitals, with $I$ labelling the atom and $m$ the orbital. They are orthonormal, also between different atoms, and are held fixed. The spins are collinear, so no density-matrix element connects $\sigma=\uparrow$ with $\sigma=\downarrow$. For Kohn–Sham orbitals $\psi_{k\sigma}$ with occupations $f_{k\sigma}$, define

$$
n^{IJ\sigma}_{mm'}=\langle c^\dagger_{Im\sigma}c_{Jm'\sigma}\rangle=\sum_k f_{k\sigma}\langle\psi_{k\sigma}|\phi_{Im}\rangle\langle\phi_{Jm'}|\psi_{k\sigma}\rangle .
\tag{1}
$$

The block $n^{II}$ holds the occupations of atom $I$, and $n^{IJ}$ with $I\neq J$ holds the bond orders. From (1), $n^{JI}_{m'm}=(n^{IJ}_{mm'})^*$.

The interaction is averaged over orbitals, with one parameter for each atom and one for each pair, $V_{IJ}=V_{JI}$:

$$
\hat H_{\rm int}=\sum_I\frac{U_I}{2}\hat N_I(\hat N_I-1)+\frac12\sum_{I\neq J}V_{IJ}\hat N_I\hat N_J ,
\tag{2}
$$

where $\hat N_I=\sum_{m\sigma}c^\dagger_{Im\sigma}c_{Im\sigma}$. The factor $\tfrac12$ is needed because the second sum visits each pair twice.

### The energy correction

In a single determinant, Wick's theorem splits a product of two number operators into pair averages. Write $i$ and $j$ for two localized orbitals of the same spin. Then

$$
\langle c_i^\dagger c_i c_j^\dagger c_j\rangle
=n_{ii}n_{jj}+\langle c_i^\dagger c_j\rangle\langle c_i c_j^\dagger\rangle
=n_{ii}n_{jj}+n_{ij}(\delta_{ij}-n_{ji}),
\tag{3}
$$

because $c_ic_j^\dagger=\delta_{ij}-c_j^\dagger c_i$. For opposite spins only the first product survives. Let $N_I=\langle\hat N_I\rangle$. Summing (3) over the orbitals of two different atoms, where $\delta_{ij}=0$, and then over those of one atom gives

$$
\langle\hat N_I\hat N_J\rangle=N_IN_J-\sum_\sigma{\rm Tr}\,n^{IJ\sigma}n^{JI\sigma}\quad(I\neq J),
\tag{4}
$$

$$
\langle\hat N_I^2\rangle=N_I^2+\sum_\sigma{\rm Tr}\,n^{II\sigma}(1-n^{II\sigma}).
\tag{5}
$$

In (4) the first term is the Hartree part and the second the Fock, or exchange, part.

The density functional already contains some of this interaction. The fully localized form of double counting takes that share to be $\frac{U_I}{2}N_I(N_I-1)$ on each atom and $\frac12\sum_{I\ne J}V_{IJ}N_IN_J$ between atoms. This is a modelling assumption. Subtracting these terms from the average of (2) removes the intersite Hartree energy and leaves

$$
E_{UV}=\sum_{I\sigma}\frac{U_I}{2}{\rm Tr}\,n^{II\sigma}(1-n^{II\sigma})
-\frac12\sum_{I\neq J,\sigma}V_{IJ}{\rm Tr}\,n^{IJ\sigma}n^{JI\sigma}.
\tag{6}
$$

For fractional $f_{k\sigma}$, (6) is adopted as the definition of the correction. Since ${\rm Tr}\,n^{IJ}n^{JI}=\sum_{mm'}|n^{IJ}_{mm'}|^2\ge0$, a positive $V$ lowers the energy of states that have bond order.

### The potential

Vary $\psi^*_{k\sigma}$ while holding $\psi_{k\sigma}$, the localized orbitals, $U$ and $V$ fixed. From (1),

$$
\delta n^{IJ}_{mm'}=\sum_k f_k\langle\delta\psi_k|\phi_{Im}\rangle\langle\phi_{Jm'}|\psi_k\rangle ,
\tag{7}
$$

with the spin index suppressed. The intersite part of (6) changes by

$$
\delta E_V=-\frac12\sum_{I\neq J}V_{IJ}\sum_{mm'}\left(\delta n^{IJ}_{mm'}\,n^{JI}_{m'm}+n^{IJ}_{mm'}\,\delta n^{JI}_{m'm}\right).
$$

Exchanging the names $I\leftrightarrow J$ and $m\leftrightarrow m'$ in the second term turns it into the first. The two equal terms cancel the factor $\frac12$:

$$
\delta E_V=-\sum_{I\neq J}V_{IJ}\sum_{mm'}\delta n^{IJ}_{mm'}\,n^{JI}_{m'm}.
\tag{8}
$$

In the on-site part, ${\rm Tr}\,n$ is linear and contributes $\frac{U_I}{2}\delta n^{II}_{mm}$. The quadratic term doubles as before and contributes $-U_I\,\delta n^{II}_{mm'}n^{II}_{m'm}$. Inserting (7) and writing the total as $\sum_kf_k\langle\delta\psi_k|\hat v|\psi_k\rangle$ identifies the potential:

$$
\hat v=\sum_{I,mm'}U_I\left(\tfrac12\delta_{mm'}-n^{II}_{m'm}\right)|\phi_{Im}\rangle\langle\phi_{Im'}|
-\sum_{I\neq J,mm'}V_{IJ}\,n^{JI}_{m'm}|\phi_{Im}\rangle\langle\phi_{Jm'}| .
\tag{9}
$$

Let $h_{IJ}$ be the matrix element of the DFT Hamiltonian between one orbital on $I$ and one on $J$. Because the orbitals are orthonormal, (9) changes it to

$$
h^{\rm eff}_{IJ}=h_{IJ}-V_{IJ}\,n_{JI},\qquad n_{JI}=\langle c_J^\dagger c_I\rangle .
\tag{10}
$$

The order of the indices matters for complex orbitals. The operator $c_I^\dagger c_J$ is multiplied by the average of its conjugate $c_J^\dagger c_I$, so that the result does not depend on the arbitrary phases of the localized orbitals. Replacing $\phi_J$ by $e^{i\alpha}\phi_J$ multiplies both $h_{IJ}$ and $n_{JI}$ by $e^{i\alpha}$, but multiplies $n_{IJ}$ by $e^{-i\alpha}$. In a self-consistent calculation $h_{IJ}$ also shifts as the density changes; (10) gives the explicit contribution of $V$.

The $V$ term in (9) is bond-centred in the following sense: it has no matrix element between two orbitals of the same atom, and acts through the pair. For real $n_{JI}=n>0$, its expectation value is $-Vn$ in the combination $(\phi_I+\phi_J)/\sqrt2$ and $+Vn$ in $(\phi_I-\phi_J)/\sqrt2$. The Hartree term would instead have shifted every orbital on $I$ by $V_{IJ}N_J$, and that shift was removed by the double counting.

### When the hopping grows

Using $n_{JI}^*=n_{IJ}$, the squared magnitude of (10) is

$$
|h^{\rm eff}_{IJ}|^2=(h_{IJ}-Vn_{JI})(h_{IJ}^*-Vn_{IJ})
=|h_{IJ}|^2-2V\,{\rm Re}(h_{IJ}n_{IJ})+V^2|n_{IJ}|^2 .
\tag{11}
$$

The quantity $2{\rm Re}(h_{IJ}n_{IJ})$ is the energy per spin that the bond contributes through hopping. If it is negative, so that hopping across this bond lowers the energy, a positive $V$ increases $|h_{IJ}|$.

An isolated two-level bond shows how this comes about. Take site energies $-\Delta$ on $I$ and $+\Delta$ on $J$, with $\Delta>0$ and hopping $h=h_{IJ}\neq0$:

$$
H=\begin{pmatrix}-\Delta&h\\h^*&\Delta\end{pmatrix},\qquad H^2=E^2\,\mathbb 1,\qquad E=\sqrt{\Delta^2+|h|^2}.
$$

The levels are $\mp E$, with projectors $P_\mp=\frac12(1\mp H/E)$. By (1), $n_{JI}$ is the $IJ$ matrix element of $\rho=f_-P_-+f_+P_+$, hence

$$
n_{JI}=-\frac{(f_--f_+)\,h}{2E}.
\tag{12}
$$

The correction $-Vn_{JI}$ therefore has the same phase as $h$ when the lower level is the fuller one. It vanishes when both levels are equally filled, and it opposes $h$ when the filling is inverted.

### Self-consistency and the competition with U

Now put one electron per spin in the bond and give both sites the same $U$. The DFT Hamiltonian is kept frozen. A state with amplitudes of magnitude $\cos(x/2)$ on $I$ and $\sin(x/2)$ on $J$ has $n_{II}=\cos^2(x/2)$ and $|n_{IJ}|=\frac12\sin x$. Each site contributes $\frac U2n(1-n)=\frac U8\sin^2x$, and the bond contributes $-V|n_{IJ}|^2=-\frac V4\sin^2x$. With the relative phase that makes the hopping energy negative, the energy per spin is

$$
\mathcal E(x)=-\Delta\cos x-|h|\sin x+\frac{U-V}{4}\sin^2x .
\tag{13}
$$

The last term does not depend on the signs of $\cos x$ and $\sin x$, so the minimum has both positive. Setting $\mathcal E'(x)=0$ gives

$$
\Delta\sin x-|h|\cos x+\frac{U-V}{2}\sin x\cos x=0 ,
$$

and division by $\sin x\cos x$ gives

$$
\frac{\Delta}{\cos x}+\frac U2=\frac{|h|}{\sin x}+\frac V2\equiv E_{\rm eff}.
\tag{14}
$$

To identify $E_{\rm eff}$, multiply the left form by $\cos x$ and the right form by $\sin x$:

$$
E_{\rm eff}\cos x=\Delta+\tfrac U2\cos x,\qquad E_{\rm eff}\sin x=|h|+\tfrac V2\sin x .
$$

The second right-hand side is $|h^{\rm eff}|$ from (10). The first is the new half-splitting $\Delta_{\rm eff}$, since (9) shifts the site energies by $U(\frac12-n_{II})=-\frac U2\cos x$ and $U(\frac12-n_{JJ})=+\frac U2\cos x$. Thus $E_{\rm eff}^2=\Delta_{\rm eff}^2+|h^{\rm eff}|^2$, and the gap between the levels is $2E_{\rm eff}$. Solving (14) for $\cos x$ and $\sin x$ and multiplying by $E_{\rm eff}$,

$$
\Delta_{\rm eff}=\frac{\Delta}{1-U/2E_{\rm eff}},\qquad
h^{\rm eff}=\frac{h}{1-V/2E_{\rm eff}} .
\tag{15}
$$

The degree of mixing is measured by

$$
\frac{|h^{\rm eff}|}{\Delta_{\rm eff}}=\frac{|h|}{\Delta}\,\frac{1-U/2E_{\rm eff}}{1-V/2E_{\rm eff}} .
\tag{16}
$$

The intersite term increases the hopping, while the on-site term increases the level splitting. For $U>V>0$ the mixing is smaller than in the uncorrected Hamiltonian, even though the hopping is larger. For $U=V$ the correction drops out of (13), and the state is unchanged. Both $\Delta$ and $h$ are then scaled by the same factor $E_{\rm eff}/E$, so (15) gives $E_{\rm eff}=E+U/2$, and the gap grows by $U$.

The sign of the last term in (13) depends on the double counting. With both spins in the same orbital, $N_IN_J=\sin^2x$, so the subtracted intersite Hartree energy is $+\frac V2\sin^2x$ per spin, and the subtracted on-site energy is $-\frac U2\sin^2x$ per spin plus a constant. If the full mean-field average of (2) were added to the same frozen Hamiltonian, the last term of (13) would become $-\frac{U-V}{4}\sin^2x$, and $V$ would reduce the mixing. For $\Delta=1.2$ eV, $|h|=0.8$ eV, $U=0$ and $V=1$ eV the bond order would then fall from 0.277 to 0.218. The strengthening found here is the effect of the exchange part, added to a Hamiltonian that is assumed to contain the Hartree part already.

### A numerical bond

Take $\Delta=1.2$ eV and $h=-0.8$ eV, with two electrons of opposite spin. Without corrections,

$$
E=\sqrt{1.2^2+0.8^2}=1.4422\ {\rm eV},\qquad n_{JI}=\frac{0.8}{2(1.4422)}=0.2774 .
$$

Switching on $V=1$ eV alone first changes the hopping to $-0.8-0.2774=-1.0774$ eV. The larger hopping raises the bond order, which raises the hopping again. Repeated diagonalization with the potential (9), until the density matrix stops changing, gives a gap of 3.3175 eV. Equation (15) then reads

$$
h^{\rm eff}=\frac{-0.8}{1-1/3.3175}=-1.145\ {\rm eV},\qquad n_{JI}=\frac{1.1452}{3.3175}=0.345 .
$$

The same iteration for other parameters gives, with energies in eV:

| $U$ | $V$ | $h^{\rm eff}$ | $\Delta_{\rm eff}$ | gap | $n_{JI}$ |
|---|---|---|---|---|---|
| 0 | 0 | −0.800 | 1.200 | 2.884 | 0.277 |
| 0 | 1 | −1.145 | 1.200 | 3.318 | 0.345 |
| 4 | 0 | −0.800 | 3.138 | 6.477 | 0.124 |
| 4 | 1 | −0.945 | 3.114 | 6.508 | 0.145 |
| 1 | 1 | −1.077 | 1.616 | 3.884 | 0.277 |

At $U=4$ eV, adding $V$ raises the bond order from 0.124 to 0.145, which is still about half its uncorrected value. Here $V$ restores a small part of the hybridization that $U$ removed.

The total energy needs care because (6) is quadratic in the density matrix. For each spin, the sum of occupied eigenvalues contains ${\rm Tr}\,\rho\hat v_V=-2V|n_{IJ}|^2$, whereas the energy is $-V|n_{IJ}|^2$. One must add back $V|n_{IJ}|^2$ per spin. When $U\neq0$, the quadratic on-site term requires a further $\frac U2(n_{II}^2+n_{JJ}^2)$ per spin for the same reason. For $U=0$ and $V=1$ eV,

$$
E_{\rm total}=-3.3175+2(1)(0.3452)^2=-3.3175+0.2383=-3.079\ {\rm eV}.
$$

### What is strengthened in general

In a larger system, the magnitude of a particular hopping need not grow. A more general statement concerns the bond order. Let a common $V$ act on a chosen set of bonds, and write the energy as $F-VB$, where $B$ is the sum of $|n^{IJ\sigma}_{mm'}|^2$ over those bonds, their orbitals and both spins. Everything else, including the density functional and the $U$ terms, is in $F$. Let states 1 and 2 be global minima for $V_1$ and $V_2$. Neither can be improved upon by the other at its own $V$:

$$
F_1-V_1B_1\le F_2-V_1B_2,\qquad F_2-V_2B_2\le F_1-V_2B_1 .
$$

Adding these and cancelling $F_1+F_2$ gives

$$
(V_2-V_1)(B_2-B_1)\ge0 .
\tag{17}
$$

The total squared bond order coupled to $V$ cannot fall as $V$ increases. This holds for global minima with the localized orbitals and all other parameters fixed. It does not cover a calculation caught in a local minimum, nor each bond separately when several share the same $V$.

Three sites with one electron per spin show the difference between hopping and bond order. Let $h_{12}=h_{23}=-1$ eV and $h_{13}=+0.2$ eV, with zero site energies. The two strong bonds favour equal signs of the amplitudes on sites 1 and 2 and on sites 2 and 3. Sites 1 and 3 then also have equal signs, so $n_{31}>0$ although $h_{13}>0$. This bond costs energy, and the sufficient condition found from (11) is not met. With $V$ acting on bond 1–3 alone, numerical minimization of the energy over normalized complex amplitudes gives $n_{31}=0.232$ at $V=0$ and $0.243$ at $V=0.5$ eV. The hopping falls from 0.2 eV to

$$
h_{13}^{\rm eff}=0.2-0.5(0.2431)=0.078\ {\rm eV}.
$$

The bond order has grown, in accord with (17), which forbids it to fall, while the hopping that opposed it has shrunk.

### Bonds with no bare hopping

If $h_{IJ}=0$ and $n_{IJ}=0$, the correction (10) vanishes, so the uncoupled state is self-consistent. Whether it is stable follows from (13). For the two-level bond with $h=0$ and $U=0$,

$$
\mathcal E'(x)=\sin x\left(\Delta-\frac V2\cos x\right).
\tag{18}
$$

For $V\le2\Delta$ this is non-negative between $x=0$ and $x=\pi$, and the minimum is at $x=0$, without bond order. For $V>2\Delta$ the slope is negative just above $x=0$, and the minimum moves to $\cos x=2\Delta/V$, where

$$
|n_{IJ}|=\frac12\sqrt{1-\left(\frac{2\Delta}{V}\right)^2}.
\tag{19}
$$

With $\Delta=1.2$ eV the threshold is 2.4 eV. At $V=2$ eV there is no bond order, and at $V=3$ eV it is $\frac12\sqrt{1-0.8^2}=0.3$. Equal on-site terms replace $V$ by $V-U$ in (18), which raises the threshold to $V=U+2\Delta$. Below the threshold, $V$ amplifies hybridization that the bare hopping supplies. Above it, this mean-field model creates a bond order of its own, whose phase is left undetermined because no bare hopping fixes it.
